# Why Collisions Halve Kink Formation but Not Migration in Dislocation Glide: a numerical check

```python
"""
Result under test: dislocation speed by kink pairs with a secondary barrier.
  F = kink formation energy, W = kink migration barrier, a = kink jump length,
  h = valley spacing, f = stress*b*h = force on a kink, c = exp(-F/kT)/a,
  v_k = kink drift speed, J = pair nucleation rate per length, X = 1/c.
  Short line (L << X): v = h J L,              activation energy 2F + W
    (closed line, or ends that absorb kinks and emit none; if the ends
    exchange kinks reversibly, the long-line result holds here too)
  Long line  (L >> X): v = h sqrt(2 J v_k),    activation energy  F + W
(Arrhenius slopes at fixed stress are lower by kT, since v_k ~ f/kT.)
"""
import itertools
import math
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.special import iv, k1

eV, kB = const.e, const.k
rng = np.random.default_rng(12345)

# Rough round parameters in the regime of silicon
F, W = 0.70 * eV, 1.20 * eV
b = a = 0.384e-9
h = 0.333e-9
nu = 1.0e13
shear = 65e9
stress = 30e6
T0 = 900.0
L_foil, L_long = 0.3e-6, 100e-6
fault_energy, fault_width = 0.06, 5e-9
f = stress * b * h
alpha = shear * b**2 * h**2 / (8 * math.pi)   # attraction -alpha/x
kT0 = kB * T0
beta0 = 1 / kT0


def arrhenius(speed, beta=beta0, step=0.02):
    """Activation energy in eV: minus the slope of ln(speed) in 1/kT."""
    hi, lo = beta * (1 + step), beta * (1 - step)
    return -math.log(speed(hi) / speed(lo)) / (hi - lo) / eV


def steady_flux(energy, p_right):
    """Steady hopping on a chain; energy in kT; end occupations 1, p_right."""
    d = np.diff(energy)
    kf, kb = np.exp(-d / 2), np.exp(d / 2)
    m = len(energy) - 2
    band = np.zeros((3, m))
    band[0, 1:] = -kb[1:-1]
    band[1] = kf[1:] + kb[:-1]
    band[2, :-1] = -kf[1:-1]
    rhs = np.zeros(m)
    rhs[0] = kf[0]
    rhs[-1] += kb[-1] * p_right
    p = np.concatenate(([1.0], solve_banded((1, 1), band, rhs), [p_right]))
    top = min(int(np.argmax(energy)), len(energy) - 2)
    return p[top] * kf[top] - p[top + 1] * kb[top], p


# 1. Kink drift in a smooth corrugated potential with constant drag
def smooth_drift(beta):
    x = np.linspace(0, 1, 201)
    energy = beta * (W * np.sin(math.pi * x)**2 - f * a * x)
    flux, p = steady_flux(energy, 1.0)
    return flux / p[:-1].sum() / beta


Q_drift = arrhenius(smooth_drift)
assert abs(Q_drift - (W - kT0) / eV) < 0.01


# 2. Pair growth on a corrugated landscape: W must enter once
def smooth_nucleation(beta, barrier):
    x = np.linspace(0, 80 * a, 80 * 24 + 1)
    pair = 2 * F - alpha / (x + alpha / (2 * F)) - f * x
    energy = beta * (pair + barrier * np.sin(math.pi * x / a)**2)
    return steady_flux(energy, 0.0)[0] / beta


Q_pair_W = arrhenius(lambda q: smooth_nucleation(q, W))
Q_pair_0 = arrhenius(lambda q: smooth_nucleation(q, 0.0))
W_in_nucleation = Q_pair_W - Q_pair_0
assert abs(W_in_nucleation - W / eV) < kT0 / eV


# 3. Exact master equation of a small closed line (speed in jumps)
def ring_speed(n, lam, bias):
    states = [s for s in itertools.product((-1, 0, 1), repeat=n)
              if sum(s) == 0]
    index = {s: i for i, s in enumerate(states)}
    gen = np.zeros((len(states), len(states)))
    advance = np.zeros(len(states))
    weight = {0: 1.0, -2: 2.0, 2: 2 * lam**2}
    for s, j in index.items():
        for i in range(n):
            for d in (1, -1):
                left, right = s[i - 1] + d, s[i] - d
                if abs(left) > 1 or abs(right) > 1:
                    continue
                change = abs(left) + abs(right) - abs(s[i - 1]) - abs(s[i])
                rate = weight[change] * math.exp(d * bias / 2)
                new = list(s)
                new[i - 1], new[i] = left, right
                gen[index[tuple(new)], j] += rate
                gen[j, j] -= rate
                advance[j] += d * rate / n
    flat = index[(0,) * n]
    gen[flat] = 0
    gen[flat, flat] = 1
    rhs = np.zeros(len(states))
    rhs[flat] = 1
    p = np.linalg.solve(gen, rhs)
    return float(advance @ p / p.sum())


def ring_formula(n, lam, bias):
    w = [math.factorial(n) / (math.factorial(k)**2 * math.factorial(n - 2*k))
         * lam**(2 * k) for k in range(n // 2 + 1)]
    kinks = sum(2 * k * q for k, q in enumerate(w)) / sum(w)
    return 2 * math.sinh(bias / 2) * kinks / (n - 1)


ring_exact, ring_pred = ring_speed(7, 0.3, 1.5), ring_formula(7, 0.3, 1.5)
assert abs(ring_exact / ring_pred - 1) < 1e-8
Q_ring = arrhenius(lambda q: ring_speed(6, math.exp(-q * F), q * f * a))
assert abs(Q_ring - (2 * F - kT0) / eV) < 0.005


# 4. Monte Carlo of a long lattice line; a random sublattice moves each step.
# The line starts straight, so the speed is measured in an early and in a late
# window, both given in collision times X/v_k.
def long_line_speeds(lam, bias, p=0.2, half=3000):
    up, down = np.zeros(9), np.zeros(9)
    weight = (2 * lam**2, 1.0, 2.0)
    for dl in (-1, 0, 1):
        for dr in (-1, 0, 1):
            code = 3 * (dl + 1) + dr + 1
            if min(dl, dr) >= 0:
                up[code] = p * math.exp(bias / 2) * weight[dl + dr]
            if max(dl, dr) <= 0:
                down[code] = 1 - p * math.exp(-bias / 2) * weight[-dl - dr]
            else:
                down[code] = 2.0      # never reached by a random number
    kink_density = lam / (1 + 2 * lam)
    drift = p * math.sinh(bias / 2)
    collision_time = 1 / (kink_density * drift)
    marks = [int(m * collision_time) for m in (1, 4, 12, 48)]
    height = np.zeros((2, half), dtype=np.int64)
    sums = []
    for step in range(marks[-1] + 1):
        if step in marks:
            sums.append(int(height.sum()))
        s = int(rng.integers(2))
        me, other = height[s], height[1 - s]
        left = np.roll(other, 1) if s == 0 else other
        right = other if s == 0 else np.roll(other, -1)
        code = 3 * (left - me + 1) + right - me + 1
        u = rng.random(half)
        me += u < up[code]
        me -= (u > down[code]).astype(np.int64)
    early = (sums[1] - sums[0]) / (2 * half * (marks[1] - marks[0]))
    late = (sums[3] - sums[2]) / (2 * half * (marks[3] - marks[2]))
    return early, late, kink_density, drift


mc_early, mc_ratio, mc_speed, mc_density = [], [], [], []
for lam in (0.03, 0.06):
    early, late, kink_density, drift = long_line_speeds(lam, 0.5)
    mc_speed.append(late)
    mc_density.append(kink_density)
    mc_early.append(early / (2 * kink_density * drift))
    mc_ratio.append(late / (2 * kink_density * drift))
mc_exponent = (math.log(mc_speed[1] / mc_speed[0])
               / math.log(mc_density[1] / mc_density[0]))
assert all(abs(r - 1) < 0.05 for r in mc_ratio)   # noise and slow transient
assert abs(mc_exponent - 1) < 0.06
assert sum(mc_early) < sum(mc_ratio)              # a straight start is slower


# 5. Random nucleation, steady kinks, annihilation; units X = v_k = 1, J = 2.
# The ends of a line that is not closed absorb kinks and emit none.
def collision_speed(length, events, closed):
    duration = events / (2 * length)
    n = rng.poisson(events)
    x = rng.random(n) * length
    t = np.sort(rng.random(n)) * duration
    level = np.zeros(n, dtype=int)

    def covered_level(pos, time, count):
        dist = np.abs(x[:count] - pos)
        if closed:
            dist = np.minimum(dist, length - dist)
        return np.max(level[:count][dist <= time - t[:count]], initial=0)

    for i in range(n):
        level[i] = 1 + covered_level(x[i], t[i], i)
    probes = (np.arange(100) + 0.5) * length / 100
    means = []
    for time in (duration / 4, duration):
        count = int(np.searchsorted(t, time))
        means.append(np.mean([covered_level(q, time, count) for q in probes]))
    return (means[1] - means[0]) / (0.75 * duration) / 2


closed_rows = []
for length in (0.5, 2.0, 20.0):
    simulated = collision_speed(length, 6000, True)
    predicted = iv(1, 2 * length) / iv(0, 2 * length)
    closed_rows.append((length, simulated, predicted))
    assert abs(simulated / predicted - 1) < 0.06   # counting noise
free_short = collision_speed(0.1, 6000, False)
free_long = collision_speed(20.0, 6000, False)
assert abs(free_short / 0.1 - 1) < 0.08
assert 0.85 < free_long < 1.05


# Formulas for the worked example
def kink_speed(beta):
    return nu * a**2 * math.exp(-beta * W) * beta * f


def density(beta):
    return math.exp(-beta * F) / a


def boost(beta):
    z = 2 * beta * math.sqrt(alpha * f)
    return 1 / (z * k1(z))


def nucleation(beta):
    return 2 * kink_speed(beta) * density(beta)**2


def v_short(beta):
    return h * nucleation(beta) * L_foil


def v_long(beta):
    return h * math.sqrt(2 * nucleation(beta) * kink_speed(beta))


# 6. Elastic attraction: discrete pair growth against the Bessel formula
sites = np.arange(0, 161)
pair_energy = np.zeros(161)
pair_energy[1:] = 2 * F - alpha / (sites[1:] * a) - f * sites[1:] * a
chain_flux = steady_flux(beta0 * pair_energy, 0.0)[0]
J_chain = 2 * nu * math.exp(-beta0 * W) * chain_flux / a
J_elastic = nucleation(beta0) * boost(beta0)
assert abs(J_chain / J_elastic - 1) < 0.03

Q_short, Q_long = arrhenius(v_short), arrhenius(v_long)
Q_short_el = arrhenius(lambda q: v_short(q) * boost(q))
Q_long_el = arrhenius(lambda q: v_long(q) * math.sqrt(boost(q)))
X = 1 / density(beta0)
T_foil = F / (kB * math.log(L_foil / a))
T_long = F / (kB * math.log(L_long / a))
assert L_foil < 0.2 * X and L_long > 10 * X
half_bias = f * a * beta0 / 2
spread = math.sqrt(2 * kT0 / f * X)
wigner = 1 + (const.h * nu * beta0)**2 / 24
T_tunnel = const.hbar * 2 * math.pi * nu / (2 * math.pi * kB)
partial_ratio = (fault_energy * h / fault_width) / (stress * b / math.sqrt(3))

print("INPUTS (rough, silicon regime)")
print(f"F = {F/eV:.2f} eV, W = {W/eV:.2f} eV, T = {T0:.0f} K")
print(f"stress = {stress/1e6:.0f} MPa, shear modulus = {shear/1e9:.0f} GPa")
print(f"a = b = {a*1e9:.3f} nm, h = {h*1e9:.3f} nm, nu = {nu:.1e} 1/s")
print(f"foil segment = {L_foil*1e6:.1f} um, long line = {L_long*1e6:.0f} um")
print("TESTS")
print(f"drift energy, smooth barrier = {Q_drift:.4f} eV")
print(f"W - kT = {(W-kT0)/eV:.4f} eV")
print(f"share of W in pair nucleation, coarse grid = {W_in_nucleation:.4f} eV")
print(f"7-site ring speed: exact {ring_exact:.8f}, formula {ring_pred:.8f}")
print(f"short-ring formation energy = {Q_ring:.4f} eV")
print(f"2F - kT = {(2*F-kT0)/eV:.4f} eV")
print(f"long lattice line, late speed/(2 c v_k) = {mc_ratio[0]:.3f}, "
      f"{mc_ratio[1]:.3f}")
print(f"same, early after a straight start = {mc_early[0]:.3f}, "
      f"{mc_early[1]:.3f}")
print(f"long-line exponent of speed in kink density = {mc_exponent:.3f}")
for length, simulated, predicted in closed_rows:
    print(f"closed line L/X = {length:.1f}: v/v_long simulated "
          f"{simulated:.3f}, I1/I0 {predicted:.3f}")
print(f"absorbing ends L/X = 0.1: v/(hJL) = {free_short/0.1:.3f}")
print(f"absorbing ends L/X = 20: v/v_long = {free_long:.3f}")
print(f"pair rate, chain/Bessel formula = {J_chain/J_elastic:.4f}")
print("WORKED EXAMPLE: no attraction, no kink entropy, no kinks from foil ends")
print(f"kT = {kT0/eV:.5f} eV")
print(f"force on kink f = {f*1e12:.3f} pN")
print(f"kink speed v_k = {kink_speed(beta0)*1e6:.2f} um/s")
print(f"collection length X = {X*1e6:.3f} um")
print(f"pair rate J = {nucleation(beta0)*1e-6:.3f} per um per s")
print(f"foil: L/X = {L_foil/X:.4f}, long line: L/X = {L_long/X:.2f}")
print(f"foil speed = {v_short(beta0)*1e9:.3f} nm/s")
print(f"long-line speed = {v_long(beta0)*1e9:.3f} nm/s")
print(f"2F+W = {(2*F+W)/eV:.2f} eV, F+W = {(F+W)/eV:.2f} eV, "
      f"F+W/2 = {(F+W/2)/eV:.2f} eV")
print(f"Arrhenius slope: short limit {Q_short:.4f} eV, long {Q_long:.4f} eV")
print(f"speed error if W is halved too: factor {math.exp(beta0*W/2):.0f}")
print(f"regime change: foil {T_foil:.0f} K, long line {T_long:.0f} K")
print("NEGLECTED EFFECTS, sized")
print(f"elastic: z = {2*beta0*math.sqrt(alpha*f):.3f}, "
      f"J factor {boost(beta0):.3f}, v_long factor "
      f"{math.sqrt(boost(beta0)):.3f}")
print(f"critical pair separation = {math.sqrt(alpha/f)*1e9:.2f} nm")
print(f"slopes with attraction: short limit {Q_short_el:.4f} eV, "
      f"long {Q_long_el:.4f} eV")
print(f"nonlinear drift factor = {math.sinh(half_bias)/half_bias:.5f}")
print(f"kink diffusion spread over X = {spread*1e9:.0f} nm")
print(f"tunnelling: Wigner factor {wigner:.4f}, "
      f"crossover {T_tunnel:.0f} K")
print(f"partials: fault energy {fault_energy*1e3:.0f} mJ/m2, "
      f"width {fault_width*1e9:.0f} nm")
print(f"restoring/applied force on one partial = {partial_ratio:.2f}")
print("all tests passed")
```

Printed output:

```
INPUTS (rough, silicon regime)
F = 0.70 eV, W = 1.20 eV, T = 900 K
stress = 30 MPa, shear modulus = 65 GPa
a = b = 0.384 nm, h = 0.333 nm, nu = 1.0e+13 1/s
foil segment = 0.3 um, long line = 100 um
TESTS
drift energy, smooth barrier = 1.1193 eV
W - kT = 1.1224 eV
share of W in pair nucleation, coarse grid = 1.1546 eV
7-site ring speed: exact 0.62358596, formula 0.62358596
short-ring formation energy = 1.3223 eV
2F - kT = 1.3224 eV
long lattice line, late speed/(2 c v_k) = 0.978, 0.975
same, early after a straight start = 0.955, 0.967
long-line exponent of speed in kink density = 0.995
closed line L/X = 0.5: v/v_long simulated 0.446, I1/I0 0.446
closed line L/X = 2.0: v/v_long simulated 0.845, I1/I0 0.864
closed line L/X = 20.0: v/v_long simulated 1.003, I1/I0 0.987
absorbing ends L/X = 0.1: v/(hJL) = 0.974
absorbing ends L/X = 20: v/v_long = 0.972
pair rate, chain/Bessel formula = 1.0060
WORKED EXAMPLE: no attraction, no kink entropy, no kinks from foil ends
kT = 0.07756 eV
force on kink f = 3.836 pN
kink speed v_k = 86.80 um/s
collection length X = 3.193 um
pair rate J = 17.031 per um per s
foil: L/X = 0.0940, long line: L/X = 31.32
foil speed = 1.701 nm/s
long-line speed = 18.107 nm/s
2F+W = 2.60 eV, F+W = 1.90 eV, F+W/2 = 1.30 eV
Arrhenius slope: short limit 2.5224 eV, long 1.8224 eV
speed error if W is halved too: factor 2290
regime change: foil 1220 K, long line 651 K
NEGLECTED EFFECTS, sized
elastic: z = 2.050, J factor 3.724, v_long factor 1.930
critical pair separation = 3.32 nm
slopes with attraction: short limit 2.3924 eV, long 1.7574 eV
nonlinear drift factor = 1.00059
kink diffusion spread over X = 144 nm
tunnelling: Wigner factor 1.0118, crossover 76 K
partials: fault energy 60 mJ/m2, width 5 nm
restoring/applied force on one partial = 0.60
all tests passed
```
